\section*{Strained films beyond the equilibrium critical thickness: why relaxation can wait}

\section*{What the critical thickness compares}

\textbf{Q.} I am growing Si$_{0.8}$Ge$_{0.2}$ on Si(001). Past the critical thickness the strained film has more energy than a film with misfit dislocations. So the dislocations must appear there, and a 100 nm film must be relaxed. What thickness should I stay below?

\textbf{A.} Your first sentence about energy is right, but the conclusion needs a rate, and an energy comparison contains none. Let us first find what the comparison does say.

Take a flat film of thickness $h$ and misfit magnitude $f$, with the same isotropic shear modulus $\mu$ and Poisson ratio $\nu$ in film and substrate. In-plane strain $\varepsilon$ denotes a magnitude. The free surface carries no normal stress, so Hooke's law reads $\varepsilon=(\sigma-\nu\sigma)/E_Y$, with Young's modulus $E_Y=2\mu(1+\nu)$. Hence
\begin{equation}
\sigma=M\varepsilon,\qquad M=\frac{2\mu(1+\nu)}{1-\nu}.
\end{equation}
Two in-plane directions each store $\sigma\varepsilon/2$, so the energy density is $M\varepsilon^2$.

The dislocations are of the $60^\circ$ type. For a line along $[1\bar10]$ and Burgers vector $\frac a2[10\bar1]$, of length $b=a/\sqrt2$, the component along $[110]$ is $b_e=b/2$. This is the part that relieves misfit. Two perpendicular arrays, each with $\rho$ lines per unit length, leave a mean strain $f-\delta$, where $\delta=\rho b_e$.

For the line energy, isotropic elasticity gives shear stresses on the slip plane of $\mu b_s/(2\pi r)$ for the screw part and $\mu b_\perp/[2\pi(1-\nu)r]$ for the edge part. Creating the slip costs half of stress times displacement, integrated over $r$. With $b_s=b\cos\beta$, $b_\perp=b\sin\beta$ and $\beta=60^\circ$, the coefficient of the logarithm is
\begin{equation}
K=\frac{\mu b^2}{4\pi}\left(\cos^2\beta+\frac{\sin^2\beta}{1-\nu}\right)
=\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)} .
\end{equation}
The surface cuts the integral off near $r=h$. I take $L(h)=\ln(h/b)+1$, where the 1 represents the core. The energy per area is then
\begin{equation}
E(\rho)=Mh(f-\rho b_e)^2+2\rho K L(h),
\end{equation}
\begin{equation}
\frac{dE}{d\rho}=-2Mhb_e(f-\rho b_e)+2KL(h).
\end{equation}
Since $E$ is convex in $\rho$, the first line pays once the derivative at $\rho=0$ becomes negative. That happens at
\begin{equation}
h_c=kL(h_c),\qquad k=\frac{K}{Mfb_e}=\frac{b(1-\nu/4)}{4\pi(1+\nu)f}.
\end{equation}
The upper root is meant; the lower one lies below atomic size. Above $h_c$, setting the derivative to zero gives the equilibrium strain $fkL(h)/h$.

For your alloy I use $b=0.384$ nm, $\nu=0.28$ and $f=0.00829$, the last from linear interpolation between the lattice constants of Si and Ge. Then
\begin{equation}
k=\frac{0.384\times0.93}{4\pi\times1.28\times0.00829}=2.68\ \text{nm},
\end{equation}
and $h_c=11.9$ nm. Below this thickness the model's coherent film is stable. Above it, relaxation is allowed.

\textbf{Q.} At 100 nm we are far above. How much energy is waiting?

\textbf{A.} The coherent film stores 7.8 eV/nm$^2$, and the minimum of $E(\rho)$ is 2.5 eV/nm$^2$. The equilibrium strain is 0.0015. At that point the lines are about 28 nm apart, closer than the film thickness, so the cutoff $h$ is too long. Cutting the logarithm at the line spacing instead lowers the strain to 0.0009. Either way, equilibrium would remove most of the misfit.

\section*{Where the first lines come from}

\textbf{Q.} With that much energy available, what can hold the film back? The substrate must contain a few dislocations that simply extend.

\textbf{A.} They can extend, and they need no nucleation. They still have to glide, which is thermally activated, and their number limits what they can do. On a wafer of diameter $D$, a threading dislocation gliding in one direction leaves at most a length $D$ of misfit line. With $N_0$ threads per area, shared equally by the two arrays and without multiplication,
\begin{equation}
\delta\le \tfrac12 b_eN_0D .
\end{equation}
For 100 threads per cm$^2$ and a 20 cm wafer this is $1.9\times10^{-5}$, or 0.23\% of the misfit. Even infinitely fast glide would leave the film strained. New dislocations are needed.

\textbf{Q.} Then the misfit stress will punch them in from the surface.

\textbf{A.} Let us price a perfect semicircular loop of radius $R$ on a (111) plane. With unit slip direction $\mathbf s$ and plane normal $\mathbf n$, equal in-plane stresses give a resolved stress $\sigma(s_xn_x+s_yn_y)=-\sigma s_zn_z$, because $\mathbf s\cdot\mathbf n=0$. Its magnitude is $\tau=S\sigma$ with $S=1/\sqrt6$.

Around a semicircle $\cos^2\beta$ averages to $1/2$, and the length is $\pi R$. The stress does work $\tau b$ on the area $\pi R^2/2$. Thus, with a core term of the same form as before,
\begin{equation}
E_{\rm loop}=AR\left(\ln\frac Rb+1\right)-BR^2,
\end{equation}
\begin{equation}
A=\frac{\mu b^2(1-\nu/2)}{4(1-\nu)},\qquad B=\frac{\pi\tau b}{2}.
\end{equation}
At the maximum, $A[\ln(R^*/b)+2]=2BR^*$. Using this to eliminate $B$,
\begin{align}
E^*&=AR^*\left(\ln\frac{R^*}{b}+1\right)-\frac{AR^*}{2}\left(\ln\frac{R^*}{b}+2\right)\nonumber\\
&=\frac{AR^*}{2}\ln\frac{R^*}{b}.
\end{align}
With $\mu=51$ GPa, $M=181$ GPa and $\tau=0.61$ GPa, this gives $R^*=17.7$ nm and $E^*\approx475$ eV, about $6700\,k_BT$ at 823 K. The critical loop reaches 14.4 nm deep, so it does not even fit in a film of thickness $h_c$.

The estimate omits surface steps, partial dislocations and image forces, but the size of the number rules out this route here. The core term matters: with $\ln(R/b)$ or $\ln(4R/b)$ in place of $\ln(R/b)+1$ the barrier is about 250 or 570 eV, still far out of reach. With the misfit of pure Ge and the same elastic constants it is about 31 eV, but there the same two choices give 3.5 or 45 eV, so the estimate decides nothing at high misfit. Relaxation must therefore begin in another way. Existing threads can multiply as they glide, and heterogeneous sources, such as particles or defects, can have far lower barriers. I follow the second route first; the effective barrier of these sources is an input to what follows.

\section*{Putting in the clock}

\textbf{Q.} Suppose such sources exist. Why is relaxation not quick after $h_c$?

\textbf{A.} Follow one straight arm that crosses the film in its (111) plane, perpendicular to the misfit line. Its length is $h\sqrt{3/2}$. The misfit stress pushes it with force $S\sigma b\,h\sqrt{3/2}=\sigma b_eh$, while each unit of new misfit line costs $KL(h)$. Dividing the net force by $bh\sqrt{3/2}$ and inserting $K=kMfb_e$ gives the excess stress
\begin{equation}
\tau_{\rm ex}=SM\left[f-\delta-\frac{fkL(h)}{h}\right].
\end{equation}
It vanishes at $h_c$ when $\delta=0$, so just above $h_c$ the drive is weak. I model glide speed and source rate per area as
\begin{equation}
v=v_0\frac{\tau_{\rm ex}}{\mu}e^{-Q_v/k_BT},\qquad
J=J_0\frac{\tau_{\rm ex}}{\mu}e^{-Q_n/k_BT},
\end{equation}
and as zero when $\tau_{\rm ex}\le0$. Each new half-loop has two moving arms, so the arm density obeys $dN/dt=2J$. The arms add line length $Nv$ per area and time, half of it to each array:
\begin{equation}
\frac{d\delta}{dt}=\frac{b_eNv}{2}.
\end{equation}
At constant stress and with no initial arms, $N=2Jt$ and $\delta=b_evJt^2/2$. A visible relief $\delta_d$ therefore takes
\begin{equation}
t_0=\sqrt{\frac{2\delta_d}{b_evJ}} .
\end{equation}
The square root halves the sum of the barriers: the activation energy of $t_0$ is $(Q_n+Q_v)/2$. If $N_0\gg Jt$ arms are already present, the time is $2\delta_d/(b_evN_0)$ instead, and its activation energy is $Q_v$.

\textbf{Q.} I do not trust that factor of one half between the arrays.

\textbf{A.} It can be tested by counting. Half-loops were placed at random times, positions and orientations on a 3 mm square for 1000 s, with the 823 K rates given below. The lines crossed by 20 straight scans relieve a strain of $1.144\times10^{-4}$; the formula gives $1.150\times10^{-4}$. The scatter between random placements is about 1\%.

\textbf{Q.} My film thickens while this goes on. At what thickness would I see relaxation?

\textbf{A.} Let $h$ grow at rate $G$ from $h_c$, without initial arms, and neglect $\delta$ in the excess stress for the moment. Both rates then equal their full-misfit-stress values, $v_m$ and $J_m$, times $w(h)=1-kL(h)/h$. Define $W(h)=\int_{h_c}^h w\,dh'$. With $dt=dh/G$, the arm density is $N=2J_mW/G$, and
\begin{equation}
\frac{d\delta}{dh}=\frac{b_ev_mJ_m}{G^2}\,wW
=\frac{b_ev_mJ_m}{2G^2}\frac{d(W^2)}{dh}.
\end{equation}
So $\delta=b_ev_mJ_mW^2/(2G^2)$, and $\delta=\delta_d$ when $W=Gt_0$, with $t_0$ taken at full misfit stress. Because $L/h$ is the derivative of $L^2/2$, the thickness $h_k$ of visible relief obeys
\begin{equation}
h_k-h_c-\frac k2\left[L(h_k)^2-L(h_c)^2\right]=Gt_0 .
\label{eq:hk}
\end{equation}
Restoring $\delta$ can only reduce both rates at a given thickness. Equation (\ref{eq:hk}) is therefore a lower bound within this model, and a close one while $\delta_d$ is small beside the excess strain.

\section*{The 100 nm film}

\textbf{Q.} Put in numbers for 823 K and 0.1 nm/s.

\textbf{A.} I choose $Q_v=2.2$ eV, $Q_n=2.5$ eV, $v_0=5\times10^{17}$ nm/s and $J_0=10^6$ nm$^{-2}$s$^{-1}$. These are round values. The glide pair is close to that of $60^\circ$ dislocations in pure Si, and alloy films tend to have a lower glide barrier; $v_0$ is an Arrhenius prefactor, not a speed that an arm reaches. At full stress they give $v_m=203$ nm/s and $J_m=591$ cm$^{-2}$s$^{-1}=5.91\times10^{-12}$ nm$^{-2}$s$^{-1}$. Let visible mean $\delta_d=10^{-4}$, or 1.2\% of the misfit. Then
\begin{equation}
t_0=\sqrt{\frac{2\times10^{-4}}{0.192\times203\times5.91\times10^{-12}}}\ \text{s}
\approx932\ \text{s},
\end{equation}
and $Gt_0=93$ nm. Equation (\ref{eq:hk}) is met at $h_k=143$ nm: the left side is $131-38=93$ nm. Solving the rate equations with $\delta$ retained also gives 143 nm, twelve times $h_c$.

Your 100 nm film has relieved only $3.7\times10^{-5}$ of strain when growth ends. It is almost fully strained, though far from equilibrium. It is not free of dislocations: in this model sources act as soon as $h$ passes $h_c$, and that relief corresponds to misfit lines about 5 $\mu$m apart. Kinetics delays the loss of strain, not the first defect.

\textbf{Q.} So may I replace 12 nm by 143 nm as the safe limit?

\textbf{A.} No, because $h_k$ belongs to a detection limit and a thermal history. At 823 K and 0.1 nm/s it is 378 nm for $\delta_d=10^{-3}$ and 36 nm for $\delta_d=10^{-6}$. For $\delta_d=10^{-4}$ the full rate equations give:
\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $G$ (nm/s) & $h_k$ (nm)\\
773 & 0.1 & 886\\
823 & 0.1 & 143\\
923 & 0.1 & 23\\
1023 & 0.1 & 14\\
823 & 0.01 & 36\\
823 & 1.0 & 1028
\end{tabular}
\end{center}
At fixed growth rate, heating brings $h_k$ down towards $h_c$. It cannot fall below the thickness at which the equilibrium relief itself equals $\delta_d$, which is 12.05 nm; at 1273 K the rate equations give 12.09 nm. In this hot limit your original picture is nearly right.

\textbf{Q.} What happens to my 100 nm film after growth?

\textbf{A.} That depends on temperature and time, with thickness and misfit held fixed. Growth has left $6.7\times10^5$ moving arms per cm$^2$. At 1023 K the model relieves half the misfit in about 14 s. This ignores blocking, although an arm glides about 750 $\mu$m while the crossing lines close to a spacing of 46 nm; losing arms once per 100 or 10 $\mu$m of glide gives 70 or 690 s. At 400 K, visible relief would take about $3\times10^9$ years. That figure extrapolates the rate laws far below the growth temperature, so read it as no relief during use by this mechanism. A film kept strained by slow kinetics must therefore be judged against the temperature and duration of every later heating step, as well as its growth. A long anneal can relieve more strain than a short, hotter one.

\textbf{Q.} How far should I trust 143 nm for a real SiGe wafer?

\textbf{A.} As an illustration of scale, not as a prediction. The biaxial modulus and the growth rate are rough typical values, but the source rate depends on surface cleanliness and defects, and real sources are not uniform. Moving both barriers together by $-0.1$ or $+0.1$ eV changes $h_k$ to 57 or 457 nm. Lowering $Q_v$ alone to 2.08 eV gives 80 nm. The linear stress laws are also a choice: exponents 2 for $v$ and 2.5 for $J$, with the same full-stress rates, give 182 nm. Real arms also multiply and block one another. If each arm produces one new arm per 100 $\mu$m of glide, $h_k$ becomes 118 nm; if arms are lost at that rate, it becomes 190 nm. The 100 threads per cm$^2$ used earlier are generous for silicon wafers, which are normally grown nearly free of dislocations.

The equilibrium thickness is uncertain too. The measured lattice constant of the alloy lies slightly below the linear interpolation, so the true misfit is somewhat smaller and $h_c$ somewhat larger. Cubic elasticity with rough constants raises $h_c$ to 15.4 nm. Replacing $L$ by $\ln(h/b)$ or $\ln(4h/b)$ gives 8.2 or 13.2 nm. Thermal mismatch at 823 K adds a strain of about 4\% of $f$. Surface roughening is left out altogether. Taken one at a time, these changes (with $f\approx0.0075$ for the measured lattice constant) move $h_k$ at 823 K and 0.1 nm/s only between 135 and 159 nm. In all the cases sized in this answer it stays well above $h_c$.

\textbf{Q.} Then my 100 nm film is strained because it has not had time to relax, not because the equilibrium calculation was wrong.

\textbf{A.} Yes, for this growth history. The equilibrium calculation says which way the film can lower its energy. The sources, the glide and the temperature decide when it does.

\section*{Numbers as computed}
\begin{verbatim}
Ge fraction 0.2; a_Si 0.5431 nm; a_Ge 0.5658 nm
misfit f = 0.00829; b = 0.3840 nm; b_e = 0.1920 nm
mu = 51 GPa; nu = 0.28; M = 181.3 GPa
line coefficient K = 4.825 eV/nm; k = 2.678 nm
equilibrium critical thickness h_c = 11.87 nm
misfit stress = 1.503 GPa; resolved = 0.614 GPa
film 100 nm: equilibrium strain = 0.00146
  same, log cut at line spacing = 0.00094
  coherent energy = 7.778 eV/nm^2
  minimum energy = 2.494 eV/nm^2
half-loop: R* = 17.7 nm; depth = 14.4 nm
  barrier = 475 eV = 6693 kT at 823 K
  pure Ge misfit 0.0401: R* = 2.40 nm, 30.9 eV
substrate threads 100 /cm^2, wafer 20 cm: relief <= 1.92e-05
  as share of misfit = 0.23 %
glide: v_0 = 5e+17 nm/s, Q_v = 2.2 eV
sources: J_0 = 1e+06 /(nm^2 s), Q_n = 2.5 eV
kT at 823 K = 0.07092 eV
full stress / mu = 0.01203
v at full stress, 823 K = 202.9 nm/s
J at full stress, 823 K = 591 /(cm^2 s)
visible relief = 1e-04 = 1.21 % of misfit
t0 at 823 K = 932 s
G*t0 = 93.2 nm
T (K), G (nm/s): h_k full equations, h_k formula (nm)
  773, 0.1: 886.4, 883.0
  823, 0.1: 143.4, 142.9
  873, 0.1: 43.7, 43.5
  923, 0.1: 22.8, 22.7
  1023, 0.1: 14.1, 14.1
  823, 0.01: 36.1, 36.0
  823, 1.0: 1027.7, 1023.7
h_k/h_c at 823 K, 0.1 nm/s = 12.1
hot limit = 12.05 nm; h_k at 1273 K = 12.09 nm
apparent barrier, no initial arms = 2.350 eV
apparent barrier, 1e9 arms/cm^2 = 2.200 eV
random loops, 1000 s: relief counted = 1.144e-04
  relief from formula = 1.150e-04
100 nm film as grown: relief = 3.69e-05
  moving arms = 6.69e+05 /cm^2
  at 1023 K: half the misfit relieved in 14.3 s
  at 400 K: visible relief in 3.3e+09 years
cubic elasticity: K = 5.896 eV/nm, M = 180.7 GPa
  h_c = 15.41 nm
core parameter 1 and 4: h_c = 8.20, 13.18 nm
thermal mismatch strain = 3.45e-04 = 4.2 % of f
both barriers -0.1/+0.1 eV: h_k = 56.6, 456.6 nm
multiplication per 100 um glide: h_k = 117.5 nm
blocking per 100 um glide: h_k = 190.1 nm
\end{verbatim}
